# Variance of the Jammed Molecule Number in Nearest-Neighbour-Excluding Adsorption: verification in Python

```python
"""Jammed number of molecules in random adsorption with nearest-neighbour exclusion.

Result under test: on an open chain of n sites, filled one molecule at a time on
uniformly chosen allowed sites until none is left, the jammed number N has
    mean -> (n+3)*theta - 1,  theta = (1-exp(-2))/2,   variance -> (n+3)*exp(-4).
Symbols: G_n(z) = E[z^N]; F(x,z) = sum over n>=-1 of G_n x^(n+1); rho = pole of F
nearest the origin; s = sqrt(z); y = s*rho; t = ln z.
Lists called m1, m2 hold the first and second moments of N for gaps of n sites.
"""
import itertools
import math
from fractions import Fraction
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
mp.mp.dps = 40
E4 = math.exp(-4)
THETA = (1 - math.exp(-2)) / 2


def gap_moments(nmax, edge):
    """Moments for gaps of 0..nmax open sites; the end sites have relative rate edge."""
    m1, m2 = [0 * edge, 0 * edge], [0 * edge, 0 * edge]   # gaps of -1 and 0 sites
    for n in range(1, nmax + 1):
        total, first, second = 0 * edge, 0 * edge, 0 * edge
        for k in range(1, n + 1):
            w = edge if k in (1, n) else 1
            a, b = m1[k - 1], m1[n - k]
            total += w
            first += w * (1 + a + b)
            second += w * (1 + 2 * a + 2 * b + m2[k - 1] + m2[n - k] + 2 * a * b)
        m1.append(first / total)
        m2.append(second / total)
    return m1[1:], m2[1:]


def variances(m1, m2):
    return [b - a * a for a, b in zip(m1, m2)]


def number_distributions(nmax):
    """Probability arrays of N for chains of 0..nmax sites."""
    size = nmax // 2 + 3
    dist = [np.eye(1, size)[0], np.eye(1, size)[0]]
    for n in range(1, nmax + 1):
        p = np.zeros(size)
        for k in range(1, n + 1):
            p[1:] += np.convolve(dist[k - 1], dist[n - k])[:size - 1]
        dist.append(p / n)
    return dist[1:]


# --- Definition: every arrival order on a short chain, against the recursion
n_small = 8
counts = np.zeros(n_small + 2)
for order in itertools.permutations(range(1, n_small + 1)):
    occ = [0] * (n_small + 2)
    for i in order:
        if not (occ[i - 1] or occ[i + 1]):
            occ[i] = 1
    counts[sum(occ)] += 1
brute = counts / counts.sum()
small_dist = number_distributions(n_small)[n_small]
assert np.allclose(brute[:len(small_dist)], small_dist, atol=1e-12)

# --- Exact rational moments against the asymptotic mean and variance
x1, x2 = gap_moments(40, Fraction(1))
xvar = variances(x1, x2)


def as_mp(q):
    return mp.mpf(q.numerator) / q.denominator


def var_error(n):
    return float(as_mp(xvar[n]) - (n + 3) * mp.exp(-4))


mean_error_40 = float(as_mp(x1[40]) - (43 * (1 - mp.exp(-2)) / 2 - 1))
assert abs(var_error(40)) < 1e-15 and abs(mean_error_40) < 1e-15
ring_var = as_mp(xvar[37]) / 40          # ring of 40 sites: 1 + chain of 37
assert abs(ring_var - mp.exp(-4)) < 1e-14


# --- Closed generating function against the summed series
def pgf_values(z, nmax):
    h = [1.0 + 0 * z, 1.0 + 0 * z]
    for n in range(1, nmax + 1):
        h.append(z * sum(h[k - 1] * h[n - k] for k in range(1, n + 1)) / n)
    return h


def denominator(x, z):
    s = np.sqrt(z)
    return s * (1 - x) * np.cosh(s * x) + (1 - z * x) * np.sinh(s * x)


def closed_F(x, z):
    s = np.sqrt(z)
    return (s * np.cosh(s * x) + np.sinh(s * x)) / denominator(x, z)


for x, z in [(0.4, 1.7), (0.3 + 0.3j, 0.6 + 0.2j)]:
    series = sum(h * x**m for m, h in enumerate(pgf_values(z, 80)))
    assert abs(series - closed_F(x, z)) < 1e-11

# --- Pole position and residue against the growth of the exact G_n(z)
z_test, n_test = 1.5, 60
t_test = math.log(z_test)
y_root = brentq(lambda y: (y - 1) / (y + 1) * math.exp(2 * y) - math.tanh(t_test / 4),
                0.5, 2.0, xtol=1e-14)
rho = y_root / math.sqrt(z_test)
h = pgf_values(z_test, n_test)
rho_growth = h[-2] / h[-1]
amplitude = z_test * h[-1] * rho**(n_test + 3)
assert abs(rho_growth - rho) < 1e-10
assert abs(amplitude - 1) < 1e-9

# --- Exactly one pole inside |x| = 2.5 for z close to 1 (argument principle)
circle = 2.5 * np.exp(1j * np.linspace(0, 2 * np.pi, 4001))
for z in (1.02, 0.98, 1 + 0.02j):
    phase = np.unwrap(np.angle(denominator(circle, z + 0j)))
    assert round((phase[-1] - phase[0]) / (2 * np.pi)) == 1


# --- Cumulants per site by differentiating the numerically solved pole
def growth(t):
    y = mp.findroot(lambda v: (v - 1) / (v + 1) * mp.exp(2 * v) - mp.tanh(t / 4),
                    mp.mpf(1))
    return t / 2 - mp.log(y)


slope_1 = float(mp.diff(growth, 0, 1))
slope_2 = float(mp.diff(growth, 0, 2))
assert abs(slope_1 - THETA) < 1e-9 and abs(slope_2 - E4) < 1e-8

# --- Worked example: Si(100) dimer rows, rough typical values
a_si, diameter, patch = 0.543, 0.60, 20.0          # nm
T, mass_u, p_torr = 400.0, 150.0, 0.01             # K, u, Torr
stick, dose_s = 0.01, 0.2                          # reaction probability, s
repulsion, barrier, attempt = 0.02, 1.8, 1e13      # eV, eV, 1/s
q_missing = 0.02
site = a_si / math.sqrt(2)
row_gap = 2 * site
assert site < diameter < 2 * site and diameter < row_gap
n_row, rows = int(patch / site), int(patch / row_gap)
dist = number_distributions(n_row)[n_row]
num = np.arange(len(dist))
row_mean = float(dist @ num)
row_var = float(dist @ (num - row_mean)**2)
assert abs(row_mean - ((n_row + 3) * THETA - 1)) < 1e-9
assert abs(row_var - (n_row + 3) * E4) < 1e-9

# Direct simulation of such rows
samples = 20000
order = rng.random((samples, n_row)).argsort(axis=1) + 1
occ = np.zeros((samples, n_row + 2), dtype=bool)
who = np.arange(samples)
for step in range(n_row):
    i = order[:, step]
    occ[who, i] = ~(occ[who, i - 1] | occ[who, i + 1])
sim = occ.sum(axis=1)
assert abs(sim.mean() - row_mean) < 5 * math.sqrt(row_var / samples)
assert abs(sim.var() / row_var - 1) < 5 * math.sqrt(2 / samples)


# --- Neglected effect: repulsion between molecules two dimers apart
def per_site(edge):
    m1, m2 = gap_moments(60, edge)
    v = variances(m1, m2)
    return m1[60] - m1[59], v[60] - v[59]


kT = const.k * T / const.e
w_rep = math.exp(-repulsion / kT)
rep_theta, rep_var = per_site(w_rep)


def fill_torus(n_rows, length, w_along, w_across, copies):
    """Rejection-free filling of periodic rows; returns jammed totals."""
    occ = np.zeros((copies, n_rows, length))
    who = np.arange(copies)
    while True:
        near = occ + np.roll(occ, 1, 2) + np.roll(occ, -1, 2)
        along = np.roll(occ, 2, 2) + np.roll(occ, -2, 2)
        across = np.roll(occ, 1, 1) + np.roll(occ, -1, 1)
        rate = (near == 0) * np.exp(math.log(w_along) * along
                                    + math.log(w_across) * across)
        cum = rate.reshape(copies, -1).cumsum(axis=1)
        active = cum[:, -1] > 0
        if not active.any():
            return occ.sum(axis=(1, 2))
        pick = (cum > (rng.random(copies) * cum[:, -1])[:, None]).argmax(axis=1)
        flat = occ.reshape(copies, -1)
        flat[who[active], pick[active]] = 1


t_rows, t_len = 4, 20
g1, g2 = gap_moments(t_len - 3, w_rep)
ring_mean, ring_v = 1 + g1[-1], g2[-1] - g1[-1]**2
copies = 6000
tot = fill_torus(t_rows, t_len, w_rep, 1.0, copies)
assert abs(tot.mean() - t_rows * ring_mean) < 5 * math.sqrt(t_rows * ring_v / copies)
assert abs(tot.var() / (t_rows * ring_v) - 1) < 5 * math.sqrt(2 / copies)
copies = 14000
tot = fill_torus(t_rows, t_len, w_rep, w_rep, copies)
both_theta = tot.mean() / (t_rows * t_len)
both_var = tot.var() / (t_rows * t_len)
both_err = both_var * math.sqrt(2 / copies)

# --- Neglected effect: mobile precursor sliding from a blocked to an open dimer
mob_theta, mob_var = per_site(2.0)


def mobile_ring(length):
    state = [0] * length                      # 0 open, 1 blocked, 2 occupied
    n_open, placed = length, 0
    while n_open:
        i = int(rng.random() * length)
        if state[i] == 1:
            i = next((j for j in ((i - 1) % length, (i + 1) % length)
                      if state[j] == 0), i)
        if state[i] != 0:
            continue
        state[i] = 2
        placed += 1
        n_open -= 1
        for j in ((i - 1) % length, (i + 1) % length):
            if state[j] == 0:
                state[j] = 1
                n_open -= 1
    return placed


runs = 3000
mob = np.array([mobile_ring(60) for _ in range(runs)])
g1, g2 = gap_moments(57, 2.0)
mob_ring_var = g2[-1] - g1[-1]**2
assert abs(mob.mean() - 1 - g1[-1]) < 5 * math.sqrt(mob_ring_var / runs)
assert abs(mob.var() / mob_ring_var - 1) < 5 * math.sqrt(2 / runs)


# --- Neglected effect: missing dimers, each site absent with probability q
def with_missing(q, nmax=80):
    g1, g2 = gap_moments(nmax, 1.0)
    p = 1 - q
    t1, t2 = [0.0], [0.0]
    for size in range(1, nmax + 1):
        first, second = p**size * g1[size], p**size * g2[size]
        for n in range(size):                 # n intact sites before the first defect
            c, r = p**n * q, size - 1 - n
            first += c * (g1[n] + t1[r])
            second += c * (g2[n] + 2 * g1[n] * t1[r] + t2[r])
        t1.append(first)
        t2.append(second)
    v = variances(t1, t2)
    return t1[-1] - t1[-2], v[-1] - v[-2]


mis_theta, mis_var = with_missing(q_missing)
defect_slope = (with_missing(1e-4)[1] / E4 - 1) / 1e-4
assert abs(defect_slope - 3) < 0.05           # first-order law, small q

# --- Neglected effect: unfinished exposure
pressure = p_torr * const.torr
flux = pressure / math.sqrt(2 * math.pi * mass_u * const.atomic_mass * const.k * T)
hit_rate = flux * site * row_gap * 1e-18
tau = hit_rate * stick * dose_s               # reactive arrivals per open dimer
N_ODE = 30
nn = np.arange(1, N_ODE + 1)


def moment_rates(_, v):
    m1, m2 = v[:N_ODE + 2], v[N_ODE + 2:]
    c1, c2 = np.cumsum(m1)[:N_ODE], np.cumsum(m2)[:N_ODE]
    cc = np.convolve(m1, m1)[:N_ODE]
    d1 = nn + 2 * c1 - nn * m1[2:]
    d2 = nn + 4 * c1 + 2 * c2 + 2 * cc - nn * m2[2:]
    return np.concatenate([[0, 0], d1, [0, 0], d2])


t_end = tau + 20
sol = solve_ivp(moment_rates, (0, t_end), np.zeros(2 * N_ODE + 4), method="DOP853",
                t_eval=[tau, t_end], rtol=1e-10, atol=1e-12)


def ode_slopes(v):
    m1, m2 = v[:N_ODE + 2], v[N_ODE + 2:]
    return m1[-1] - m1[-2], (m2[-1] - m1[-1]**2) - (m2[-2] - m1[-2]**2)


dose_theta, dose_var = ode_slopes(sol.y[:, 0])
late_theta, late_var = ode_slopes(sol.y[:, 1])
assert abs(late_theta - THETA) < 1e-6 and abs(late_var - E4) < 1e-6

# --- Neglected effect: hopping or desorption after chemisorption
moves = attempt * math.exp(-barrier / kT) * dose_s

# --- Output
print(f"jammed coverage theta = {THETA:.6f} molecules per site")
print(f"exp(-4) = {E4:.7f} per site")
print(f"from differentiated pole: mean {slope_1:.6f}, variance {slope_2:.7f} per site")
print(f"independent filling, theta(1-theta) = {THETA*(1-THETA):.4f} per site")
print(f"ratio independent/jammed variance = {THETA*(1-THETA)/E4:.2f}")
for n in (5, 10, 20, 30):
    print(f"n={n}: variance {float(xvar[n]):.7f}, minus (n+3)exp(-4): {var_error(n):.2e}")
print(f"8-site chain, all orders: P(3)={brute[3]:.6f}, P(4)={brute[4]:.6f}")
print(f"z={z_test}: y={y_root:.8f}, rho={rho:.8f}, rho from growth={rho_growth:.8f}")
print(f"z={z_test}, n={n_test}: z*G_n*rho^(n+3) = {amplitude:.10f}")
print(f"Si lattice parameter {a_si} nm, molecule diameter {diameter:.2f} nm (rough)")
print(f"dimer spacing {site:.3f} nm, row spacing {row_gap:.3f} nm")
print(f"patch side {patch:.0f} nm: {n_row} dimers per row, {rows} rows")
print(f"one row: mean {row_mean:.3f}, variance {row_var:.4f}, sd {math.sqrt(row_var):.3f}")
print(f"simulated rows ({samples}): mean {sim.mean():.3f}, variance {sim.var():.4f}")
for k in range(20, 27):
    print(f"P(N={k}) in one row = {dist[k]:.4f}")
patch_mean, patch_sd = rows * row_mean, math.sqrt(rows * row_var)
print(f"patch: mean {patch_mean:.1f}, sd {patch_sd:.2f} molecules")
print(f"patch relative sd = {100*patch_sd/patch_mean:.2f} %")
ind_sd = math.sqrt(rows * n_row * THETA * (1 - THETA))
print(f"patch sd for independent filling at theta = {ind_sd:.1f} molecules")
print(f"areal density of long rows = {THETA/(site*row_gap):.3f} per nm2")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, repulsion {repulsion} eV, factor {w_rep:.4f}")
print("Neglected effects: coverage, variance per site, variance/exp(-4)")


def show(name, th, v):
    print(f"{name}: {th:.5f}, {v:.6f}, {v/E4:.4f}")


show("repulsion along row", rep_theta, rep_var)
show("repulsion along and across, none diagonal (simulated)", both_theta, both_var)
print(f"  standard error of that variance/exp(-4) = {both_err/E4:.3f}")
show("mobile precursor", mob_theta, mob_var)
show(f"missing dimers, fraction {q_missing}", mis_theta, mis_var)
print(f"first-order defect coefficient = {defect_slope:.3f}")
print(f"gas: {p_torr} Torr, {mass_u:.0f} u, reaction probability {stick}, {dose_s} s")
print(f"hits per dimer = {hit_rate:.0f} per s, reactive arrivals in dose = {tau:.2f}")
show("unfinished exposure without repulsion", dose_theta, dose_var)
print(f"  coverage shortfall = {THETA-dose_theta:.2e} per site")
print(f"barrier {barrier} eV, attempts {attempt:.0e} per s: {moves:.1e} moves per molecule")
print("success")
```

Output:

```
jammed coverage theta = 0.432332 molecules per site
exp(-4) = 0.0183156 per site
from differentiated pole: mean 0.432332, variance 0.0183156 per site
independent filling, theta(1-theta) = 0.2454 per site
ratio independent/jammed variance = 13.40
n=5: variance 0.2488889, minus (n+3)exp(-4): 1.02e-01
n=10: variance 0.2355237, minus (n+3)exp(-4): -2.58e-03
n=20: variance 0.4212597, minus (n+3)exp(-4): -1.98e-09
n=30: variance 0.6044161, minus (n+3)exp(-4): -1.09e-17
8-site chain, all orders: P(3)=0.244444, P(4)=0.755556
z=1.5: y=1.02628397, rho=0.83795735, rho from growth=0.83795735
z=1.5, n=60: z*G_n*rho^(n+3) = 1.0000000000
Si lattice parameter 0.543 nm, molecule diameter 0.60 nm (rough)
dimer spacing 0.384 nm, row spacing 0.768 nm
patch side 20 nm: 52 dimers per row, 26 rows
one row: mean 22.778, variance 1.0074, sd 1.004
simulated rows (20000): mean 22.781, variance 1.0064
P(N=20) in one row = 0.0090
P(N=21) in one row = 0.0851
P(N=22) in one row = 0.2898
P(N=23) in one row = 0.3852
P(N=24) in one row = 0.1960
P(N=25) in one row = 0.0333
P(N=26) in one row = 0.0013
patch: mean 592.2, sd 5.12 molecules
patch relative sd = 0.86 %
patch sd for independent filling at theta = 18.2 molecules
areal density of long rows = 1.466 per nm2
T = 400 K, kT = 0.03447 eV, repulsion 0.02 eV, factor 0.5598
Neglected effects: coverage, variance per site, variance/exp(-4)
repulsion along row: 0.42420, 0.019258, 1.0515
repulsion along and across, none diagonal (simulated): 0.42428, 0.020237, 1.1049
  standard error of that variance/exp(-4) = 0.013
mobile precursor: 0.44265, 0.016538, 0.9029
missing dimers, fraction 0.02: 0.42957, 0.019444, 1.0616
first-order defect coefficient = 3.000
gas: 0.01 Torr, 150 u, reaction probability 0.01, 0.2 s
hits per dimer = 4228 per s, reactive arrivals in dose = 8.46
unfinished exposure without repulsion: 0.43230, 0.018327, 1.0006
  coverage shortfall = 2.88e-05 per site
barrier 1.8 eV, attempts 1e+13 per s: 4.2e-11 moves per molecule
success
```
